\section*{Static and adiabatic multiphonon capture rates, and the Condon denominator}

\section{Two descriptions of one transition}

\textbf{Q.} A defect captures a carrier and gives the energy to phonons. One calculation says that the electron--phonon coupling drives the transition, another that nuclear motion does. Which Hamiltonian are we arguing about?

\textbf{A.} One Hamiltonian. Let $\varphi_i$ and $\varphi_j$ be the real electronic states before and after capture, computed at a fixed reference geometry $Q=0$ and kept independent of $Q$. With mass-weighted coordinates and $T=-\tfrac{\hbar^2}{2}\partial_Q^2$ (summed over modes if there are several), the Hamiltonian in this static basis is
\begin{equation}
H=\begin{pmatrix}T+U_i(Q)&V(Q)\\ V(Q)&T+U_j(Q)\end{pmatrix},\qquad V(0)=0 .
\end{equation}
The coupling vanishes at $Q=0$ because the states diagonalize the electronic problem there. The model keeps two electronic states. Their vibrational states obey
\begin{equation}
(T+U_i)\chi_i=E_i\chi_i,\qquad (T+U_j)\chi_j=E_j\chi_j ,
\end{equation}
with $E_i,E_j$ total energies. In the static description $V$ is the perturbation, and the golden rule gives
\begin{equation}
R=\frac{2\pi}{\hbar}\sum_{n,m}p_n\,|M_s|^2\,\delta(E_{in}-E_{jm}),\qquad M_s=\langle\chi_j|V|\chi_i\rangle ,
\label{gr}
\end{equation}
where $p_n$ is the thermal weight of initial level $n$.

\textbf{Q.} The adiabatic description removes $V$ by letting the electrons follow the nuclei. What is left to cause a transition?

\textbf{A.} The nuclear kinetic energy, which also acts on the $Q$ dependence of the electronic states. Write $\Delta=U_i-U_j$ and $g=V/\Delta$. To first order in $V$ the electronic states at fixed $Q$ are $\varphi_i+g\varphi_j$ and $\varphi_j-g\varphi_i$. Multiplied by vibrational functions they become
\begin{equation}
\Psi_i=\begin{pmatrix}\chi_i\\ g\chi_i\end{pmatrix},\qquad
\Psi_j=\begin{pmatrix}-g\chi_j\\ \chi_j\end{pmatrix}.
\end{equation}
They are orthogonal, since the two terms $\mp\langle\chi_j|g|\chi_i\rangle$ cancel. The upper component of $(H-E_i)\Psi_i$ is $Vg\chi_i$, of second order. The lower one is
\begin{align}
V\chi_i+(T+U_j-E_i)g\chi_i
&=V\chi_i+[T,g]\chi_i+g(T+U_j-E_i)\chi_i\nonumber\\
&=V\chi_i+[T,g]\chi_i-g\Delta\chi_i=[T,g]\chi_i .
\end{align}
The second line uses $(T-E_i)\chi_i=-U_i\chi_i$, the last equality $g\Delta=V$. Projection on $\Psi_j$ gives, to first order,
\begin{equation}
M_{ad}=\langle\chi_j|[T,g]|\chi_i\rangle
=-\frac{\hbar^2}{2}\langle\chi_j|g''+2g'\partial_Q|\chi_i\rangle .
\label{mad}
\end{equation}

\section{Do the two elements agree?}

\textbf{Q.} One element contains derivatives and an energy denominator, the other neither. Why should they have anything to do with each other?

\textbf{A.} Let $T$ act to the left in one term of the commutator and to the right in the other:
\begin{align}
M_{ad}&=\langle T\chi_j|g|\chi_i\rangle-\langle\chi_j|g|T\chi_i\rangle\nonumber\\
&=\langle\chi_j|(E_j-U_j)g-g(E_i-U_i)|\chi_i\rangle\nonumber\\
&=(E_j-E_i)\langle\chi_j|g|\chi_i\rangle+\langle\chi_j|\Delta g|\chi_i\rangle\nonumber\\
&=M_s+(E_j-E_i)\langle\chi_j|g|\chi_i\rangle .
\label{id}
\end{align}
The delta function in (\ref{gr}) sets $E_j=E_i$, so $M_{ad}=M_s$ for every pair that contributes. The rates then agree at any temperature. Neither harmonic potentials nor a linear $V$ was assumed. Between levels of different energy the elements do differ, by the last term, so a calculation that broadens the delta function must not expect perfect agreement.

\textbf{Q.} You divided by $\Delta$. The surfaces cross, $\Delta=0$ there, and $g''$ has a third-order pole. Is the identity more than formal?

\textbf{A.} The pole must be treated, and on shell it is harmless. The first line of (\ref{id}) is
\begin{equation}
-\frac{\hbar^2}{2}\int g\,(\chi_j''\chi_i-\chi_j\chi_i'')\,dQ
=\int g\,(E_j-E_i+\Delta)\,\chi_j\chi_i\,dQ .
\end{equation}
For $E_i=E_j$ the factor $\Delta$ cancels the pole of $g$. Off shell a simple pole remains, and its integral needs a prescription, such as the principal value. The derivative form (\ref{mad}) is given a meaning by running the integration path parallel to the real axis in the complex $Q$ plane. For oscillator functions and polynomial $V$ the integrand is analytic away from the zeros of $\Delta$, and the integration by parts leaves no end terms. On shell the resulting integrand has no pole, so the path may return to the real axis. This continuation defines the first-order adiabatic element. It is not the derivative coupling between the exact Born--Oppenheimer states, which exchange character at the crossing, where $g$ is not small.

This was tested with frequencies in the ratio $1:1.2$, minima two units of $\sqrt{\hbar/\omega}$ apart, a quadratic $V$, and levels $n=1$, $m=6$ brought into resonance. The derivative form on the displaced path and the plain integral of $V$ on the real axis agree within $10^{-8}$ of a quantum.

\textbf{Q.} Your $V$ depends on where I choose $Q=0$. Does the rate?

\textbf{A.} Not to first order, provided the new reference lies well away from the crossing, so that $|V|\ll|\Delta|$ there. It then rotates the static basis by a small constant angle $\alpha$, of first order in the coupling: $\varphi_i'=\varphi_i+\alpha\varphi_j$ and $\varphi_j'=\varphi_j-\alpha\varphi_i$. Then
\begin{equation}
V'=V+\alpha U_j-\alpha U_i=V-\alpha\Delta .
\end{equation}
The added term has no on-shell element, because
\begin{equation}
\langle\chi_j|\Delta|\chi_i\rangle
=\langle\chi_j|(T+U_i)-(T+U_j)|\chi_i\rangle=(E_i-E_j)\langle\chi_j|\chi_i\rangle=0 .
\label{zero}
\end{equation}

\section{Freezing the denominator}

\textbf{Q.} If the two agree, how could adiabatic rates ever come out different?

\textbf{A.} Through the Condon approximation, which replaces $\Delta(Q)$ in $g$ by a constant $\Delta_0$, for example the vertical gap at the reference or the zero-phonon gap. Repeating the steps of (\ref{id}) with $g=V/\Delta_0$ gives, on shell,
\begin{equation}
M_C=\frac{\langle\chi_j|[T,V]|\chi_i\rangle}{\Delta_0}
=\frac{\langle\chi_j|\Delta\,V|\chi_i\rangle}{\Delta_0}.
\label{mc}
\end{equation}
This equals $M_s$ if $\Delta$ may be replaced by $\Delta_0$ under the integral. But (\ref{zero}) says that the transition average of $\Delta$ is zero. The gap at the reference is the wrong representative of the gap that matters.

\textbf{Q.} That shows an error, not its direction. By how much is $M_C$ wrong?

\textbf{A.} Take first a promoting mode $b$, whose equilibrium position and frequency $\omega$ are the same in both states, with $V=vQ_b$. Other modes $a$ accept most of the energy. The potential of $b$ commutes with $Q_b$, so $[T,Q_b]=[H_b,Q_b]$. Since $Q_b$ changes $n_b$ by $\pm1$,
\begin{equation}
M_C=\pm\frac{\hbar\omega}{\Delta_0}M_s,\qquad
\frac{R_C}{R}=\left(\frac{\hbar\omega}{\Delta_0}\right)^2 .
\label{ratio}
\end{equation}
Both signs give the same square, so this ratio holds at all temperatures in the model. The Condon formula underestimates the rate when $\Delta_0>\hbar\omega$.

\textbf{Q.} Where did the missing part go?

\textbf{A.} Into the accepting modes. Here $\Delta$ depends on $Q_a$ alone, so
\begin{equation}
\Bigl[T,\frac{vQ_b}{\Delta}\Bigr]=vQ_b\Bigl[T_a,\frac1\Delta\Bigr]+\frac{v}{\Delta}[T_b,Q_b].
\end{equation}
If $b$ gains a quantum, energy conservation requires the $a$ energy to change by $-\hbar\omega$. Applying (\ref{id}) to the $a$ modes, with unity in place of $V$, gives for the two parts
\begin{equation}
v\langle Q_b\rangle\bigl(\langle1\rangle_a-\hbar\omega\langle1/\Delta\rangle_a\bigr)
+v\,\hbar\omega\langle Q_b\rangle\langle1/\Delta\rangle_a
=v\langle Q_b\rangle\langle1\rangle_a .
\end{equation}
The same prescription at the pole is used in both parts. The Condon formula drops the first part and freezes the denominator in the second.

\textbf{Q.} Suppose a single effective mode is displaced and also couples the states. Does the ratio survive?

\textbf{A.} At zero temperature, yes. Put $Q=0$ at the initial minimum and let $V=vQ$. The ground function is $\chi_0\propto e^{-\omega Q^2/2\hbar}$, so
\begin{equation}
[T,Q]\chi_0=-\hbar^2\partial_Q\chi_0=\hbar\omega Q\chi_0 ,
\end{equation}
and $M_C=(\hbar\omega/\Delta_0)M_s$. For $n>0$ this proportionality is lost, and the thermal ratio has to be summed.

\textbf{Q.} Then both routes might still be wrong together. What decides between $M_s$ and $M_C$?

\textbf{A.} The spectrum of $H$. Two degenerate vibronic levels joined by a weak element $M$ split by $2|M|$. Take equal frequencies, the displacement and energies of the example below, and the pair $n=0$, $m=25$. Set the coupling to $V=0.01\,\hbar\omega\,Q/\sqrt{\hbar/\omega}$, and vary the offset between the surfaces until the splitting is smallest. Numerical diagonalization of the two-state $H$ gives a half splitting of $7.258\,\mu$eV. The static element is $7.258\,\mu$eV; the Condon element with the vertical gap is $0.484\,\mu$eV.

\section{A rate that can be evaluated}

\textbf{Q.} What does the static sum give for a displaced mode at temperature $T$?

\textbf{A.} Keep the linear coupling $V=vQ$, with $Q=0$ at the initial minimum. Let both surfaces have frequency $\omega$, minima a distance $D$ apart, and a zero-phonon gap $W=p\hbar\omega$. With the Huang--Rhys factor $S=\omega D^2/2\hbar$,
\begin{align}
\Delta&=W+\tfrac12\omega^2Q^2-\tfrac12\omega^2(Q-D)^2
=(p-S)\hbar\omega+\omega^2DQ\nonumber\\
&=\omega^2D(Q-Q_x),\qquad Q_x=-\frac{(p-S)\hbar}{\omega D}.
\end{align}
Equation (\ref{zero}) now says $\langle Q\rangle=Q_x\langle1\rangle$ on shell, hence $M_s=V(Q_x)\langle\chi_j|\chi_i\rangle$: the coupling is taken at the crossing. Real phonon frequencies are spread, so the discrete final levels are represented by a density of one per $\hbar\omega$:
\begin{equation}
R=\frac{2\pi}{\hbar}\frac{V(Q_x)^2}{\hbar\omega}F(p),\qquad
F(p)=\sum_np_n|\langle\chi_{j,n+p}|\chi_{i,n}\rangle|^2 .
\label{rate}
\end{equation}

To find $F$, let $a$ be the lowering operator of the initial oscillator and $\mathcal D(\gamma)=e^{\gamma a^\dagger-\gamma^*a}$. The final oscillator has $a_j=a-\sqrt S$, so its number operator is $\mathcal D(\sqrt S)\,a^\dagger a\,\mathcal D(-\sqrt S)$. Therefore
\begin{align}
\sum_pF(p)e^{ip\theta}
&=\langle e^{i\theta a_j^\dagger a_j}e^{-i\theta a^\dagger a}\rangle
=\langle\mathcal D(\sqrt S)\,\mathcal D(-\sqrt S\,e^{i\theta})\rangle\nonumber\\
&=e^{iS\sin\theta}\,\langle\mathcal D(\sqrt S(1-e^{i\theta}))\rangle\nonumber\\
&=e^{iS\sin\theta-S(2N+1)(1-\cos\theta)}\nonumber\\
&=e^{-S(2N+1)}\,e^{S(N+1)e^{i\theta}+SNe^{-i\theta}} .
\end{align}
The second line uses $\mathcal D(\alpha)\mathcal D(\beta)=e^{(\alpha\beta^*-\alpha^*\beta)/2}\mathcal D(\alpha+\beta)$. The third uses the Gaussian thermal average $\langle\mathcal D(\gamma)\rangle=e^{-|\gamma|^2(N+1/2)}$, with $|\gamma|^2=2S(1-\cos\theta)$ and $N=(e^{\hbar\omega/k_BT}-1)^{-1}$. The expansion $e^{z(u+1/u)/2}=\sum_pI_p(z)u^p$, with $u=\sqrt{(N+1)/N}\,e^{i\theta}$ and $z=2S\sqrt{N(N+1)}$, gives
\begin{equation}
F(p)=e^{-S(2N+1)}\Bigl(\frac{N+1}{N}\Bigr)^{p/2}I_p\bigl(2S\sqrt{N(N+1)}\bigr).
\end{equation}
As $N\to0$, $I_p(z)\to(z/2)^p/p!$ and $F(p)\to e^{-S}S^p/p!$.

For a separate promoting mode of the same frequency, $|\langle Q_b\rangle|^2$ is $\hbar(n_b+1)/2\omega$ upward and $\hbar n_b/2\omega$ downward. The accepting mode then takes $p-1$ or $p+1$ quanta, so $V(Q_x)^2F(p)$ is replaced by $(\hbar v^2/2\omega)[(N+1)F(p-1)+NF(p+1)]$.

\section{Hole capture at a deep acceptor}

\textbf{Q.} Is the difference large for a real trap, or a matter of principle?

\textbf{A.} Take rough values in the regime of carbon on the nitrogen site in GaN: $W=1.0$ eV, $\hbar\omega=40$ meV, $S=10$, $v=0.05$ eV/(amu$^{1/2}$\,\AA), and a cell of $1.1$ nm$^3$ holding one hole. Then $p=25$ and $\sqrt{\hbar/\omega}=0.3233$ amu$^{1/2}$\,\AA. The displacement is $D=\sqrt{20}\times0.3233=1.446$ in the same unit, and $Q_x=-15\times0.3233^2/1.446=-1.084$. The coupling at the crossing is $0.05\times1.084=0.0542$ eV in magnitude, and the barrier is $\tfrac12\omega^2Q_x^2=(p-S)^2\hbar\omega/4S=225$ meV. This barrier belongs to the equal-frequency model, not to the real defect. The slope $v$ also belongs to its reference: the same $v$ measured from the final minimum would give $0.05\times(1.084+1.446)$ eV at the crossing and a rate 5.4 times larger.

At 300 K, $F(25)=1.89\times10^{-4}$, and (\ref{rate}) gives
\begin{equation}
R=\frac{2\pi}{6.58\times10^{-16}\,\text{eV\,s}}\,
\frac{(0.0542\,\text{eV})^2}{0.040\,\text{eV}}\,1.89\times10^{-4}
\approx1.3\times10^{11}\,\text{s}^{-1}.
\end{equation}
One hole per cell is a density $1/\Omega$, where $\Omega$ is the cell volume, so the capture coefficient is $C=\Omega R\approx1.5\times10^{-10}$ cm$^3$/s. The full adiabatic sum, evaluated from the derivative form (\ref{mad}) on the displaced path, gives the same $1.3\times10^{11}$ s$^{-1}$.

The Condon rate is $4.0\times10^8$ s$^{-1}$ with the vertical gap of 0.60 eV and $1.4\times10^8$ s$^{-1}$ with the zero-phonon gap. These are too small by factors of about 330 and 930. At zero temperature the factors are $(0.60/0.04)^2=225$ and $(1.0/0.04)^2=625$. For a promoting mode with the same $v$, the static rate at 300 K is $1.6\times10^{10}$ s$^{-1}$ and the vertical-gap factor is 225, as (\ref{ratio}) requires.

\textbf{Q.} With a 225 meV barrier I expect strong thermal activation.

\textbf{A.} A Boltzmann factor with that barrier would grow about 700 times between 200 and 400 K. The computed rate grows from $4.9\times10^{10}$ to $3.1\times10^{11}$ s$^{-1}$, a factor of 6.4. Initial levels below the crossing also contribute to $F(p)$, through the overlap of the vibrational functions, so the full barrier need not be supplied thermally.

\textbf{Q.} So the Condon formula is at least a safe lower bound?

\textbf{A.} No. Keep $S=10$ but let $p=11$. The crossing lies close to the initial minimum, where $V$ nearly vanishes, and the vertical gap is one quantum. The two rates are then equal at zero temperature. At 300 K the Condon rate is 8.5 times the static one, so the excess comes from the excited initial levels. For a promoting mode the underestimate needs only $\Delta_0>\hbar\omega$. For a displaced mode at finite temperature the thermal sum has to decide.

\section{How far to trust the number}

\textbf{Q.} At the crossing $|V|$ is 54 meV, more than a phonon. Is first order still good?

\textbf{A.} Moderately. At the full coupling, the squared smallest splitting of the $n=0$ pair is 0.77 of its first-order value. The correction lowers the transition strength, and I have no derived explanation for its sign. This pair supplies only about an eighth of the 300 K rate; the pairs $n=1$ to 4, which supply about four fifths, give 0.73, 0.70, 0.68 and 0.69. At this coupling the choice of reference also matters beyond first order: rediagonalizing at the final minimum raises the static rate, with Gaussian lines of standard deviation 20 meV, by about 30\,\%. These figures belong to this cell: the coupling to a single band state falls as the cell grows.

\textbf{Q.} And what would a real acceptor do to your capture coefficient?

\textbf{A.} The depth near 1 eV suits carbon in GaN; the other inputs are rough, and no agreement with measurement is claimed. Of the assumptions tested here, equal frequencies matter most. With $D$ and $W$ held fixed, a final-state mode 10\,\% softer multiplies the static rate by 0.007. The reason is geometric. At the old crossing both surfaces stand $1.000+0.225=1.225$ eV above the final minimum. Softening lowers $U_j$ there by 19\,\%, or 0.23 eV, so the surfaces meet farther out and higher up, at a barrier of about 0.59 eV instead of 0.225 eV. Both rates in that comparison use Gaussian lines of standard deviation 20 meV, which alone change the equal-frequency rate by a factor 1.05. Widths of 12 and 32 meV move the factor 0.007 by about a quarter, down and up respectively. The drop at 12 meV comes from the equal-frequency rate, whose lines all sit on resonance and which then exceeds the unbroadened value by a factor 1.34; the soft-mode rate itself changes by under 3\,\%.

The acceptor is negative before capture and attracts the hole. For a hole of kinetic energy $E$ the density at the centre is raised by the Sommerfeld factor $2\pi\eta/(1-e^{-2\pi\eta})$, with $\eta=\sqrt{E_R/E}$ and $E_R$ the effective Rydberg. For a mass $m_e$ and relative permittivity 10, $E_R=13.6/10^2=0.136$ eV, and the average over a Maxwell distribution at 300 K is 16. This holds for unscreened, nondegenerate holes. It is also the value at a point: the effective Bohr radius is only 5.3 \AA, and in the same Coulomb model the mean density 2 \AA\ from the centre is raised only about 8 times. For a defect of atomic size 16 is therefore an upper estimate. Heavy holes in GaN are nearer $2m_e$, for which the same model gives 23 at the centre and 6 at 2 \AA. Such a factor multiplies the static and adiabatic rates alike, so it cannot repair a frozen denominator. The absolute $C$ is very sensitive to the final-state frequency: a mode 10\,\% softer lowers it by two orders of magnitude, and one 10\,\% stiffer raises it about sevenfold for line widths of 20 and 32 meV and about fourfold for 12 meV, while the equality of the two first-order rates does not depend on these inputs. The main values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough)
phonon energy            40.0 meV
Huang-Rhys factor S      10.0
phonons emitted p        25
zero-phonon gap W        1.000 eV
coupling                 0.050 eV/(amu^1/2 A)
cell volume              1.10 nm^3
hole mass, permittivity  1.0 m_e, 10.0
GEOMETRY
sqrt(hbar/omega)         0.3233 amu^1/2 A
displacement D           1.446 amu^1/2 A
crossing Q_x             -1.084 amu^1/2 A
vertical gap at Q=0      0.600 eV
barrier to crossing      225.0 meV
|V| at crossing          54.2 meV
RESONANT PAIR n=0, m=p, COUPLING CUT TO lam=0.01
exact half splitting     7.2579 ueV
static element           7.2584 ueV
Condon element (vert.)   0.4839 ueV
RATES, DISPLACED MODE
200 K F(p)               6.9624e-05
200 K static rate        4.8836e+10 1/s
200 K Condon rate vert.  1.8374e+08 1/s
200 K static capture C   5.3720e-11 cm^3/s
300 K F(p)               1.8913e-04
300 K static rate        1.3266e+11 1/s
300 K Condon rate vert.  3.9736e+08 1/s
300 K static capture C   1.4593e-10 cm^3/s
400 K F(p)               4.4392e-04
400 K static rate        3.1138e+11 1/s
400 K Condon rate vert.  7.4120e+08 1/s
400 K static capture C   3.4251e-10 cm^3/s
300 K phonon number N    0.2704
300 K full adiabatic     1.3266e+11 1/s
300 K Condon rate W      1.4305e+08 1/s
300 K static/Condon vert 333.9
300 K static/Condon W    927.4
0 K static/Condon vert   225.0
0 K static/Condon W      625.0
PROMOTING MODE, SAME COUPLING, 300 K
static rate              1.6228e+10 1/s
Condon rate vert.        7.2125e+07 1/s
static/Condon vert       225.0
CONDON TOO LARGE: p=11, S=10, 300 K
Condon/static vert       8.46
NEGLECTED EFFECTS (factor on static rate)
higher orders in V, n=0  0.772
Gaussian lines of 20 meV 1.051
final mode 10 % softer   0.007
Coulomb attraction 300 K 16.27
\end{verbatim}
